# Choosing a threshold extraction that ignores series resistance and first-order mobility loss: verification in Python

```python
"""
Result under test: for a MOSFET at small drain bias V_D, with inversion charge linear in
gate and channel voltage, equal constant
source and drain resistances (total R) and mobility mu0/(1+theta0*q),
    Y = I/sqrt(gm) = sqrt(beta*V_D) * (V_G - V_T - m*V_D/2),
so theta0 and R are absent from the intercept (and from the slope).
Symbols: I drain current, gm = dI/dV_G, beta = mu0*Cox*W/L, m body factor,
q inversion charge / Cox (volts), u = V_G - V_T - m*V_D/2, theta = theta0+beta*R.
Currents are found from the channel integral and the terminal resistors by
root finding, never from the closed formula. SI units inside the program.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

# ---------- chosen device, rough typical values ----------
temperature = 300.0
phi_t = sc.k * temperature / sc.e
t_ox, length, width = 2.5e-9, 0.2e-6, 10e-6
eps_ox, eps_si = 3.9 * sc.epsilon_0, 11.7 * sc.epsilon_0
doping, n_intrinsic = 3e23, 1e16
mu0, v_sat = 0.030, 1e5
V_T, V_D = 0.40, 0.050
theta0, R = 0.30, 30.0
c_ox = eps_ox / t_ox
beta = mu0 * c_ox * width / length
gamma = math.sqrt(2 * sc.e * eps_si * doping) / c_ox
two_phi_f = 2 * phi_t * math.log(doping / n_intrinsic)
m = 1 + gamma / (2 * math.sqrt(two_phi_f))
v_fb = V_T - two_phi_f - gamma * math.sqrt(two_phi_f)
theta = theta0 + beta * R
nodes, weights = np.polynomial.legendre.leggauss(3)


def linear_charge(gate, v):
    return gate - V_T - m * v


def surface_potential(gate, v):
    def gauss_law(psi):
        mobile = phi_t * math.exp((psi - two_phi_f - v) / phi_t)
        return gate - v_fb - psi - gamma * math.sqrt(psi + mobile)
    return brentq(gauss_law, 1e-6, gate - v_fb, xtol=1e-15, rtol=1e-14)


def sheet_charge(gate, v):
    psi = surface_potential(gate, v)
    return gate - v_fb - psi - gamma * math.sqrt(psi)


def drain_current(gate, law=linear_charge, r_s=R / 2, r_d=R / 2,
                  th0=theta0, th2=0.0, lam=0.0):
    """Solve the channel integral together with the two terminal resistors."""
    def balance(i):
        low, high = i * r_s, V_D - i * r_d
        drop, middle = high - low, (high + low) / 2
        q = sum(w / 2 * law(gate, middle + drop / 2 * x)
                for x, w in zip(nodes, weights))
        return i - beta * q * drop / (1 + th0 * q + th2 * q * q + lam * drop)
    if r_s + r_d == 0:
        return -balance(0.0)
    return brentq(balance, 0.0, V_D / (r_s + r_d), xtol=1e-20, rtol=1e-14)


def slope_at(f, x, h=1e-3):
    return (f(x + h) - f(x - h)) / (2 * h)


def y_value(current, gate, h=1e-3):
    return current(gate) / math.sqrt(slope_at(current, gate, h))


def line_zero(x, y):
    slope, offset = np.polyfit(x, y, 1)
    return -offset / slope, slope


def fit_y(current, gates, h=1e-3):
    return line_zero(gates, np.array([y_value(current, g, h) for g in gates]))


step = 0.020
gates = np.linspace(0.70, 1.20, 26)
shift_d = m * V_D / 2
u = gates - V_T - shift_d
center, half = (u[0] + u[-1]) / 2, (u[-1] - u[0]) / 2

# ---------- closed current and its ambiguity ----------
currents = np.array([drain_current(g) for g in gates])
assert np.allclose(currents, beta * u * V_D / (1 + theta * u), rtol=1e-10)
merged = [drain_current(g, r_s=0, r_d=0, th0=theta) for g in gates]
assert np.allclose(currents, merged, rtol=1e-10)

# ---------- straight line, intercept and parameters ----------
for th_try, r_try in [(0.0, 0.0), (0.3, 0.0), (0.0, 30.0), (0.3, 30.0), (0.8, 60.0)]:
    zero, slope = fit_y(lambda g: drain_current(g, r_s=r_try / 2, r_d=r_try / 2,
                                               th0=th_try), gates)
    assert abs(zero - V_T - shift_d) < 1e-5   # finite gate step only
    assert abs(slope**2 / (beta * V_D) - 1) < 1e-4

zero_main, slope_main = fit_y(drain_current, gates, step)
vt_main = zero_main - shift_d
beta_main = slope_main**2 / V_D
theta_main = np.mean(slope_main**2 / currents - 1 / (gates - zero_main))
assert abs(vt_main - V_T) < 5e-4
assert abs(theta_main / theta - 1) < 0.01
difference = np.array([slope_at(drain_current, g, step) for g in gates])
assert np.allclose(difference, beta * V_D / ((1 + theta * u)**2 - (theta * step)**2),
                   rtol=1e-9)

# ---------- tangent to the current itself ----------
g_mid = 0.95
u_mid = g_mid - V_T - shift_d
tangent_i = g_mid - drain_current(g_mid) / slope_at(drain_current, g_mid)
tangent_error = tangent_i - V_T - shift_d
assert abs(tangent_error / (-theta * u_mid**2) - 1) < 1e-3

# ---------- second-order mobility and gate-dependent resistance ----------
theta2, rho = 0.05, 5.0


def second_order(g):
    return drain_current(g, th2=theta2)


def falling_resistance(g):
    r = R - rho * (g - V_T - shift_d)
    return drain_current(g, r_s=r / 2, r_d=r / 2)


y2 = np.array([y_value(second_order, g) for g in gates])
assert np.allclose(y2, math.sqrt(beta * V_D) * u / np.sqrt(1 - theta2 * u**2), rtol=1e-5)
y2_slope = slope_at(lambda g: y_value(second_order, g), g_mid, 5e-3)
tangent_y2 = g_mid - y_value(second_order, g_mid) / y2_slope - V_T - shift_d
assert abs(tangent_y2 / (theta2 * u_mid**3) - 1) < 0.01
window_factor = center * (center**2 - half**2 / 5)
error_th2 = fit_y(second_order, gates)[0] - V_T - shift_d
error_rho = fit_y(falling_resistance, gates)[0] - V_T - shift_d
# first order in theta2, continuous window: several per cent expected
assert abs(error_th2 / (theta2 * window_factor) - 1) < 0.10
assert abs(error_rho / (-beta * rho * window_factor) - 1) < 0.10
assert np.allclose([falling_resistance(g) for g in gates],
                   [drain_current(g, th2=-beta * rho) for g in gates], rtol=1e-10)

# ---------- all resistance on the source side ----------
def one_sided(g):
    return drain_current(g, r_s=R, r_d=0.0)


kappa = m * R / 2
for g in gates[::5]:
    u_in = g - V_T - shift_d - kappa * one_sided(g)
    g0 = beta * V_D / (1 + theta * u_in)**2
    expected = math.sqrt(beta * V_D) * u_in * math.sqrt(1 + kappa * g0)
    assert abs(y_value(one_sided, g) / expected - 1) < 1e-5
error_side = fit_y(one_sided, gates)[0] - V_T - shift_d

# ---------- velocity saturation ----------
lam = mu0 / (v_sat * length)
zero_v0, slope_v0 = fit_y(lambda g: drain_current(g, r_s=0, r_d=0, lam=lam), gates)
assert abs(zero_v0 - V_T - shift_d) < 1e-5
assert abs(slope_v0**2 / (beta * V_D) * (1 + lam * V_D) - 1) < 1e-4
zero_v, slope_v = fit_y(lambda g: drain_current(g, lam=lam), gates)
error_vel = zero_v - V_T - shift_d

# ---------- noise: linear sensitivities against random trials ----------
noise = 1e-3
table_v = np.linspace(gates[0] - step, gates[-1] + step, len(gates) + 2)
table_i = np.array([drain_current(g) for g in table_v])


def table_zero(samples):
    gm = (samples[..., 2:] - samples[..., :-2]) / (2 * step)
    y = samples[..., 1:-1] / np.sqrt(gm)
    slope, offset = np.polyfit(gates, np.atleast_2d(y).T, 1)
    return -offset / slope


bump = 1e-5 * np.eye(len(table_i))
sensitivity = (table_zero(table_i * (1 + bump)) - table_zero(table_i * (1 - bump))) / 2e-5
sigma_linear = noise * math.sqrt(np.sum(sensitivity**2))
rng = np.random.default_rng(7)
trials = table_zero(table_i * (1 + noise * rng.standard_normal((4000, len(table_i)))))
sigma_trials = np.std(trials)
assert abs(sigma_trials / sigma_linear - 1) < 0.10   # sampling and curvature

# ---------- charge-sheet device: charge not linear in gate voltage ----------
def sheet_device(r, th0=theta0):
    return lambda g: drain_current(g, law=sheet_charge, r_s=r / 2, r_d=r / 2, th0=th0)


for g in gates[::5]:
    q_mid = sheet_charge(g, V_D / 2)
    dq = slope_at(lambda x: sheet_charge(x, V_D / 2), g)
    expected = math.sqrt(beta * V_D) * q_mid / math.sqrt(dq)
    # charge curvature across the small drain drop is neglected in 'expected'
    assert abs(y_value(sheet_device(R), g) / expected - 1) < 2e-3

resistances = [0.0, 30.0, 60.0]
sheet_y, sheet_peak = [], []
scan = np.arange(0.45, 1.2001, 0.01)
for r in resistances:
    device = sheet_device(r)
    sheet_y.append(fit_y(device, gates)[0] - shift_d)
    gm_scan = [slope_at(device, g) for g in scan]
    k = int(np.argmax(gm_scan))
    assert 0 < k < len(scan) - 1
    sheet_peak.append(scan[k] - device(scan[k]) / gm_scan[k] - shift_d)
sheet_clean = fit_y(sheet_device(0.0, 0.0), gates)[0] - shift_d
spread_y = np.ptp(sheet_y + [sheet_clean])
spread_peak = np.ptp(sheet_peak)
assert spread_y < 2e-4
assert spread_peak > 5e-3
sheet_offset = sheet_y[1] - V_T
assert 2 * phi_t < sheet_offset < 8 * phi_t
psi_rise = [surface_potential(g, V_D / 2) - V_D / 2 - two_phi_f
            for g in (gates[0], gates[-1])]
assert psi_rise[1] > psi_rise[0] > 0
sheet_slope = fit_y(sheet_device(R), gates)[1]
drift_sheet = (fit_y(sheet_device(R), gates[13:])[0]
               - fit_y(sheet_device(R), gates[:13])[0])

# ---------- confinement and degeneracy: one subband, triangular well ----------
airy = -ai_zeros(1)[0][0]
dx = 0.01
grid = dx * np.arange(1, 1500)
lowest = eigh_tridiagonal(2 / dx**2 + grid, -np.ones(len(grid) - 1) / dx**2,
                          select='i', select_range=(0, 0))[0][0]
assert abs(lowest - airy) < 1e-3
mass_z = 0.916 * sc.m_e
q_dep = c_ox * gamma * math.sqrt(two_phi_f)
n_2d = 2 * 0.19 * sc.m_e * sc.k * temperature / (math.pi * sc.hbar**2)


def well_field(q):
    return (q_dep + c_ox * q / 2) / eps_si


def well_level(q):
    return airy * ((sc.hbar * sc.e * well_field(q))**2 / (2 * mass_z))**(1 / 3) / sc.e


def quantum_gate(q):
    return q + well_level(q) + phi_t * np.log(np.expm1(c_ox * q / (sc.e * n_2d)))


q_grid = np.linspace(0.20, 0.70, 26)
v_grid = quantum_gate(q_grid)
y_grid = q_grid * np.sqrt(slope_at(quantum_gate, q_grid, 1e-4))
quantum_slope = line_zero(v_grid, y_grid)[1]
drift_quantum = (line_zero(v_grid[13:], y_grid[13:])[0]
                 - line_zero(v_grid[:13], y_grid[:13])[0])

# ---------- oxide field and gate tunnelling at the top of the window ----------
q_top = u[-1]
oxide_field = (q_dep + c_ox * q_top) / eps_ox
barrier, mass_ox = 3.1, 0.4 * sc.m_e
level_top = well_level(q_top)
assert barrier - level_top - oxide_field * t_ox > 0
action = quad(lambda z: math.sqrt(2 * mass_ox * sc.e * (barrier - level_top
              - oxide_field * z * 1e-9)) / sc.hbar * 1e-9, 0, t_ox * 1e9)[0]
attempt = sc.e * well_field(q_top) / (2 * math.sqrt(2 * mass_z * sc.e * level_top))
gate_current = width * length * c_ox * q_top * attempt * math.exp(-2 * action)
assert gate_current < 1e-4 * currents[-1]

# ---------- printed numbers ----------
print(f"temperature {temperature:.0f} K, thermal voltage {phi_t*1e3:.2f} mV")
print(f"oxide {t_ox*1e9:.1f} nm, L {length*1e6:.1f} um, W {width*1e6:.0f} um")
print(f"doping {doping/1e6:.1e} cm^-3, n_i {n_intrinsic/1e6:.1e} cm^-3")
print(f"mu0 {mu0*1e4:.0f} cm2/Vs, v_sat {v_sat*100:.1e} cm/s")
print(f"Cox {c_ox*100:.3f} uF/cm2, gamma {gamma:.4f} V^0.5")
print(f"2phi_F {two_phi_f:.4f} V, body factor m {m:.4f}")
print(f"chosen V_T {V_T:.3f} V, V_D {V_D*1e3:.0f} mV, m*V_D/2 {shift_d*1e3:.2f} mV")
print(f"beta {beta*1e3:.3f} mA/V2, theta0 {theta0:.2f} 1/V, R {R:.0f} ohm")
print(f"beta*R {beta*R:.4f} 1/V, total theta {theta:.4f} 1/V")
print(f"window V_G {gates[0]:.2f} to {gates[-1]:.2f} V, step {step*1e3:.0f} mV")
print(f"window u {u[0]:.4f} to {u[-1]:.4f} V, centre {center:.4f}, half {half:.4f} V")
for j in (0, 10, 25):
    gm_j = difference[j]
    print(f"V_G {gates[j]:.2f} V: I {currents[j]*1e3:.4f} mA, gm {gm_j*1e3:.4f} mS, "
          f"Y {currents[j]/math.sqrt(gm_j):.6f} A^0.5 V^0.5")
print(f"fitted slope {slope_main:.6f} A^0.5 V^-0.5, zero {zero_main:.5f} V")
print(f"extracted V_T {vt_main:.5f} V, error {(vt_main-V_T)*1e3:.4f} mV")
print(f"extracted beta {beta_main*1e3:.3f} mA/V2, theta {theta_main:.4f} 1/V")
print(f"tangent to I at V_G {g_mid:.2f} V: error {tangent_error*1e3:.1f} mV")
print(f"theta2 {theta2:.2f} 1/V2: fitted zero error {error_th2*1e3:.2f} mV, "
      f"estimate {theta2*window_factor*1e3:.2f} mV")
print(f"theta2 tangent to Y at V_G {g_mid:.2f} V: error {tangent_y2*1e3:.2f} mV")
print(f"R falling {rho:.0f} ohm/V: error {error_rho*1e3:.2f} mV, "
      f"estimate {-beta*rho*window_factor*1e3:.2f} mV")
print(f"all R at source: error {error_side*1e3:.2f} mV")
print(f"velocity saturation: mu0*V_D/(v_sat*L) {lam*V_D:.4f}, "
      f"zero error {error_vel*1e3:.3f} mV")
print(f"velocity saturation: apparent beta / beta {slope_v**2/(beta*V_D):.4f}")
print(f"noise {noise*100:.1f} % of I: zero sigma {sigma_trials*1e3:.2f} mV (trials), "
      f"{sigma_linear*1e3:.2f} mV (linear)")
print(f"charge sheet, theta0 = R = 0: Y threshold {sheet_clean:.5f} V")
for r, a, b in zip(resistances, sheet_y, sheet_peak):
    print(f"charge sheet, R {r:.0f} ohm: Y {a:.5f} V, peak-gm {b:.5f} V")
print(f"charge sheet spread: Y {spread_y*1e3:.4f} mV, peak-gm {spread_peak*1e3:.2f} mV")
print(f"charge sheet: Y threshold above 2phi_F threshold {sheet_offset*1e3:.1f} mV")
print(f"surface potential above 2phi_F plus mid-channel voltage: {psi_rise[0]*1e3:.1f} to {psi_rise[1]*1e3:.1f} mV")
print(f"charge sheet: apparent beta / beta {sheet_slope**2/(beta*V_D):.4f}")
print(f"charge sheet: upper minus lower half-window zero {drift_sheet*1e3:.2f} mV")
print(f"triangular well: Airy number {airy:.5f}, by diagonalization {lowest:.5f}")
print(f"subband level at q 0.20, 0.70 V: {well_level(0.2)*1e3:.1f}, "
      f"{well_level(0.7)*1e3:.1f} meV")
print(f"one subband between these q values: apparent beta / beta {quantum_slope**2:.4f}")
print(f"one subband between these q values: upper minus lower half-range zero {drift_quantum*1e3:.2f} mV")
print(f"linear charge law: oxide field at window top {oxide_field/1e8:.2f} MV/cm")
print(f"tunnelling estimate: barrier {barrier:.1f} eV, oxide mass {mass_ox/sc.m_e:.1f} m_e")
print(f"gate current {gate_current:.1e} A, over drain current "
      f"{gate_current/currents[-1]:.1e}")
print("done: every assertion held")
```

Running it gives:

```
temperature 300 K, thermal voltage 25.85 mV
oxide 2.5 nm, L 0.2 um, W 10 um
doping 3.0e+17 cm^-3, n_i 1.0e+10 cm^-3
mu0 300 cm2/Vs, v_sat 1.0e+07 cm/s
Cox 1.381 uF/cm2, gamma 0.2285 V^0.5
2phi_F 0.8902 V, body factor m 1.1211
chosen V_T 0.400 V, V_D 50 mV, m*V_D/2 28.03 mV
beta 20.719 mA/V2, theta0 0.30 1/V, R 30 ohm
beta*R 0.6216 1/V, total theta 0.9216 1/V
window V_G 0.70 to 1.20 V, step 20 mV
window u 0.2720 to 0.7720 V, centre 0.5220, half 0.2500 V
V_G 0.70 V: I 0.2253 mA, gm 0.6625 mS, Y 0.008753 A^0.5 V^0.5
V_G 0.90 V: I 0.3407 mA, gm 0.5032 mS, Y 0.015190 A^0.5 V^0.5
V_G 1.20 V: I 0.4673 mA, gm 0.3537 mS, Y 0.024845 A^0.5 V^0.5
fitted slope 0.032185 A^0.5 V^-0.5, zero 0.42805 V
extracted V_T 0.40002 V, error 0.0240 mV
extracted beta 20.718 mA/V2, theta 0.9213 1/V
tangent to I at V_G 0.95 V: error -251.1 mV
theta2 0.05 1/V2: fitted zero error 6.78 mV, estimate 6.78 mV
theta2 tangent to Y at V_G 0.95 V: error 7.11 mV
R falling 5 ohm/V: error -13.90 mV, estimate -14.06 mV
all R at source: error 0.57 mV
velocity saturation: mu0*V_D/(v_sat*L) 0.0750, zero error 1.488 mV
velocity saturation: apparent beta / beta 0.9403
noise 0.1 % of I: zero sigma 3.47 mV (trials), 3.47 mV (linear)
charge sheet, theta0 = R = 0: Y threshold 0.49161 V
charge sheet, R 0 ohm: Y 0.49161 V, peak-gm 0.48047 V
charge sheet, R 30 ohm: Y 0.49163 V, peak-gm 0.46115 V
charge sheet, R 60 ohm: Y 0.49166 V, peak-gm 0.45218 V
charge sheet spread: Y 0.0486 mV, peak-gm 28.29 mV
charge sheet: Y threshold above 2phi_F threshold 91.6 mV
surface potential above 2phi_F plus mid-channel voltage: 109.2 to 159.1 mV
charge sheet: apparent beta / beta 0.8131
charge sheet: upper minus lower half-window zero 22.70 mV
triangular well: Airy number 2.33811, by diagonalization 2.33810
subband level at q 0.20, 0.70 V: 98.0, 144.6 meV
one subband between these q values: apparent beta / beta 0.7915
one subband between these q values: upper minus lower half-range zero 18.06 mV
linear charge law: oxide field at window top 3.95 MV/cm
tunnelling estimate: barrier 3.1 eV, oxide mass 0.4 m_e
gate current 6.7e-12 A, over drain current 1.4e-08
done: every assertion held
```
